# Direct-to-indirect crossover in AlGaAs: band edges, valley populations and corrections: verification in Python

```python
"""Direct-to-indirect crossover of Al(x)Ga(1-x)As at 300 K.

Result under test: the gaps (eV, from the common valence-band top)
    E_Gamma = 1.424 + 1.247 x,   E_X = 1.900 + 0.125 x + 0.143 x^2
cross once for 0 <= x <= 1, at the smaller root of
    0.143 x^2 - 1.122 x + 0.476 = 0,
and the L valley (rough line 1.708 + 0.642 x) is not lowest there.
x: aluminium fraction; D = E_X - E_Gamma; s = -dD/dx at the crossover.
Masses are in free-electron masses, energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                                  # eV/K
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
T_ROOM = 300.0
KT = KB * T_ROOM


def gap_gamma(x):
    return 1.424 + 1.247 * x


def gap_x(x):
    return 1.900 + 0.125 * x + 0.143 * x**2


def gap_l(x):
    return 1.708 + 0.642 * x


def separation(x):
    return gap_x(x) - gap_gamma(x)


# Crossover from the quadratic formula
A, B, C = 0.143, 1.122, 0.476
disc = B**2 - 4 * A * C
slope = np.sqrt(disc)
x_c = (B - slope) / (2 * A)
x_other = (B + slope) / (2 * A)
E_c = gap_gamma(x_c)
wavelength = const.h * const.c / (E_c * const.e) * 1e9

# Independent root search, uniqueness and numerical slope
x_search = brentq(separation, 0, 1, xtol=1e-13)
assert abs(x_search - x_c) < 1e-10
assert abs(separation(x_other)) < 1e-10 and x_other > 1
grid = np.linspace(0, 1, 10001)
assert np.all(np.diff(separation(grid)) < 0)
h = 1e-4
slope_fd = -(separation(x_search + h) - separation(x_search - h)) / (2 * h)
assert abs(slope_fd - slope) < 1e-8

# Which edge is lowest over the whole composition range
edges = np.array([gap_gamma(grid), gap_x(grid), gap_l(grid)])
lowest = np.argmin(edges, axis=0)
assert not np.any(lowest == 2)
changes = np.flatnonzero(np.diff(lowest))
assert len(changes) == 1 and lowest[0] == 0 and lowest[-1] == 1
assert grid[changes[0]] <= x_c <= grid[changes[0] + 1]
x_gl = brentq(lambda x: gap_l(x) - gap_gamma(x), 0, 1)
x_xl = brentq(lambda x: gap_l(x) - gap_x(x), 0, 1)
assert x_xl < x_c < x_gl

# Hand iteration and its rate of convergence
iterates = [0.0]
for _ in range(5):
    iterates.append((C + A * iterates[-1]**2) / B)
errors = np.abs(np.array(iterates) - x_search)
rate = 2 * A * x_c / B
assert abs(errors[5] / errors[4] - rate) < 1e-3


def shifted_crossover(shift):
    """Crossover when D is raised by shift(x), found by root search."""
    return brentq(lambda x: separation(x) + shift(x), 0, 1)


# Sensitivity to an error of the fitted gaps
delta = 0.010
x_up = shifted_crossover(lambda x: delta)
x_down = shifted_crossover(lambda x: -delta)
assert abs((x_up - x_c) - delta / slope) < 1e-4
assert abs((x_down - x_c) + delta / slope) < 1e-4

# Valley populations: (number of valleys, three principal masses), rough
valleys = {"Gamma": (1, (0.10, 0.10, 0.10)),
           "X": (3, (1.2, 0.23, 0.23)),
           "L": (4, (1.6, 0.09, 0.09))}


def density_closed(count, masses):
    """Effective density of states, cm^-3, from the closed formula."""
    m_d = np.prod(masses)**(1 / 3)
    return 2 * count * (m_d * KT / (4 * np.pi * HB2_2M))**1.5 * 1e21


def density_kspace(count, masses):
    """Same quantity from Boltzmann factors integrated over k-space."""
    total = 2.0 * count
    for m in masses:
        value = quad(lambda k: np.exp(-HB2_2M * k * k / (m * KT)),
                     -np.inf, np.inf)[0]
        total *= value / (2 * np.pi)
    return total * 1e21


N = {v: density_closed(*p) for v, p in valleys.items()}
N_num = {v: density_kspace(*p) for v, p in valleys.items()}
for v in valleys:
    assert abs(N_num[v] / N[v] - 1) < 1e-6


def weights(x, dens):
    """Relative valley populations without degeneracy."""
    w = np.array([dens["Gamma"] * np.exp(-gap_gamma(x) / KT),
                  dens["X"] * np.exp(-gap_x(x) / KT),
                  dens["L"] * np.exp(-gap_l(x) / KT)])
    return w / w.sum()


needed = KT * np.log(N["X"] / N["Gamma"])
x_equal = (B - np.sqrt(B**2 - 4 * A * (C - needed))) / (2 * A)
x_equal_num = brentq(lambda x: weights(x, N_num)[0] - weights(x, N_num)[1],
                     0, 1)
assert abs(x_equal - x_equal_num) < 1e-6
x_half = brentq(lambda x: weights(x, N_num)[0] - 0.5, 0, 1)
assert x_half < x_equal < x_c
frac_c = weights(x_c, N)

# Degeneracy: Boltzmann occupation factor at the lowest edge
n_el = 1e17


def edge_factor(x):
    """exp((Fermi level - lowest edge)/kT) for density n_el."""
    e = np.array([gap_gamma(x), gap_x(x), gap_l(x)])
    dens = np.array([N["Gamma"], N["X"], N["L"]])
    return n_el / np.sum(dens * np.exp(-(e - e.min()) / KT))


assert edge_factor(x_c) < 0.1 and edge_factor(x_half) < 0.1

# Temperature: rough Varshni coefficients, GaAs-like for both valleys
alpha_g, alpha_x, beta = 0.54e-3, 0.46e-3, 204.0


def thermal_shift(T):
    """Change of D between 300 K and T."""
    def varshni(t):
        return t * t / (t + beta)
    return (alpha_g - alpha_x) * (varshni(T) - varshni(T_ROOM))


x_at_T = {}
for T in (77.0, 400.0):
    x_at_T[T] = shifted_crossover(lambda x: thermal_shift(T))
    assert abs(x_at_T[T] - x_c - thermal_shift(T) / slope) < 1e-4

# Strain of a layer coherent with (001) GaAs, rough parameters
a_gaas, a_step = 0.56533, 0.00078      # nm; lattice constant a_gaas+a_step*x
c_ratio = 0.45                         # C12/C11
a_rel, xi_u = -9.0, 6.0                # eV: Gamma-X hydrostatic, X shear


def strains(x):
    e_par = a_gaas / (a_gaas + a_step * x) - 1
    return e_par, -2 * c_ratio * e_par


def strain_shift(x):
    """Change of D for the lower, in-plane X valleys."""
    e_par, e_perp = strains(x)
    trace = 2 * e_par + e_perp
    return xi_u * (e_par - trace / 3) - a_rel * trace


e_par, e_perp = strains(x_c)
p = e_par * 1e4                        # scaled strain for the minimiser
best = minimize_scalar(lambda z: 0.5 * (2 * p * p + z * z)
                       + c_ratio * (p * p + 2 * p * z)).x * 1e-4
assert abs(best / e_perp - 1) < 1e-5
x_strain = shifted_crossover(strain_shift)
assert abs(x_strain - x_c - strain_shift(x_c) / slope) < 3e-4

print("Gaps in eV at 300 K: x, Gamma, X, L")
for x in (0.30, 0.45, 0.60):
    print(f"  {x:.2f}  {gap_gamma(x):.4f}  {gap_x(x):.4f}  {gap_l(x):.4f}")
print(f"D at x=0: {separation(0):.3f} eV; at x=1: {separation(1):.3f} eV")
print(f"D at x=0.45: {separation(0.45)*1e3:.3f} meV")
print(f"discriminant: {disc:.6f} eV^2; its root s: {slope:.4f} eV")
print(f"crossover x_c: {x_c:.5f}; rejected root: {x_other:.3f}")
print(f"x_c by root search: {x_search:.5f}")
print(f"gap at crossover: {E_c:.4f} eV; wavelength: {wavelength:.1f} nm")
print("iterates: " + " ".join(f"{v:.5f}" for v in iterates))
print(f"error factor per iteration: {rate:.4f}")
print(f"L edge above crossover energy: {(gap_l(x_c)-E_c)*1e3:.1f} meV")
print(f"Gamma-L crossing x: {x_gl:.4f}; X-L crossing x: {x_xl:.4f}")
print(f"x_c if D is raised 10 meV: {x_up:.4f}; lowered: {x_down:.4f}")
print(f"kT at 300 K: {KT*1e3:.2f} meV")
print("Rough masses (m0) and effective densities of states:")
for v, (count, masses) in valleys.items():
    print(f"  {v}: {count} valley(s), m = {masses[0]}, {masses[1]}, "
          f"N = {N[v]:.3e} cm^-3")
print(f"N_X/N_Gamma: {N['X']/N['Gamma']:.2f}")
print(f"D for equal Gamma and X populations: {needed*1e3:.1f} meV")
print(f"x for equal Gamma and X populations: {x_equal:.4f}")
print(f"x where Gamma holds half of all electrons: {x_half:.4f}")
print("Shares at x_c, Gamma X L: "
      + " ".join(f"{100*f:.1f}%" for f in frac_c))
print(f"electron density: {n_el:.1e} cm^-3")
print(f"edge Boltzmann factor at x_c: {edge_factor(x_c):.4f}")
print(f"edge Boltzmann factor at half-share x: {edge_factor(x_half):.4f}")
print(f"Varshni alpha Gamma, X: {alpha_g*1e3:.2f}, {alpha_x*1e3:.2f} meV/K; "
      f"beta: {beta:.0f} K")
for T, value in x_at_T.items():
    print(f"  {T:.0f} K: D shift {thermal_shift(T)*1e3:+.1f} meV, "
          f"x_c = {value:.4f}")
print(f"lattice constant: {a_gaas:.5f} + {a_step:.5f} x nm")
print(f"C12/C11: {c_ratio}; Gamma-X hydrostatic: {a_rel} eV; "
      f"X shear: {xi_u} eV")
print(f"strain in plane: {e_par*100:.4f}%; perpendicular: {e_perp*100:.4f}%")
print(f"strain shift of D at x_c: {strain_shift(x_c)*1e3:+.1f} meV")
print(f"x_c of the strained layer: {x_strain:.4f}")
print("no test failed")
```

Running it gives:

```
Gaps in eV at 300 K: x, Gamma, X, L
  0.30  1.7981  1.9504  1.9006
  0.45  1.9851  1.9852  1.9969
  0.60  2.1722  2.0265  2.0932
D at x=0: 0.476 eV; at x=1: -0.503 eV
D at x=0.45: 0.057 meV
discriminant: 0.986612 eV^2; its root s: 0.9933 eV
crossover x_c: 0.45006; rejected root: 7.396
x_c by root search: 0.45006
gap at crossover: 1.9852 eV; wavelength: 624.5 nm
iterates: 0.00000 0.42424 0.44718 0.44973 0.45002 0.45005
error factor per iteration: 0.1147
L edge above crossover energy: 11.7 meV
Gamma-L crossing x: 0.4694; X-L crossing x: 0.4202
x_c if D is raised 10 meV: 0.4601; lowered: 0.4400
kT at 300 K: 25.85 meV
Rough masses (m0) and effective densities of states:
  Gamma: 1 valley(s), m = 0.1, 0.1, N = 7.935e+17 cm^-3
  X: 3 valley(s), m = 1.2, 0.23, N = 1.897e+19 cm^-3
  L: 4 valley(s), m = 1.6, 0.09, N = 1.143e+19 cm^-3
N_X/N_Gamma: 23.90
D for equal Gamma and X populations: 82.1 meV
x for equal Gamma and X populations: 0.3684
x where Gamma holds half of all electrons: 0.3392
Shares at x_c, Gamma X L: 2.9% 70.2% 26.9%
electron density: 1.0e+17 cm^-3
edge Boltzmann factor at x_c: 0.0037
edge Boltzmann factor at half-share x: 0.0630
Varshni alpha Gamma, X: 0.54, 0.46 meV/K; beta: 204 K
  77 K: D shift -12.6 meV, x_c = 0.4374
  400 K: D shift +6.9 meV, x_c = 0.4570
lattice constant: 0.56533 + 0.00078 x nm
C12/C11: 0.45; Gamma-X hydrostatic: -9.0 eV; X shear: 6.0 eV
strain in plane: -0.0621%; perpendicular: 0.0559%
strain shift of D at x_c: -8.5 meV
x_c of the strained layer: 0.4417
no test failed
```
